**Linearized quasiparticle shift tested against a full pole model**

The program tests $x=ZD_0$ with $Z=1/(1-S)$, where $D_0$ is the self-energy minus the exchange-correlation potential at the Kohn–Sham energy, $S$ is the slope of the self-energy there, and $x$ is the shift. For $D_0=0.75$ eV and $S=-0.25$ it obtains $Z=0.80$ and $x=0.60$ eV. The independent side diagonalizes a matrix that couples the state to discrete poles, whose eigenvalues solve the full nonlinear equation. The program asserts that the main root lies within 1 meV of the linearized shift for the chosen poles, and that its weight equals $1/(1-D')$, with the slope $D'$ taken at the root. It also asserts the size and order of the curvature correction, the two sensitivities, the off-diagonal estimate and the thermal factor. With a pole only 1 eV away, the output shows two roots of equal weight at 0.5 and 1.5 eV, so the linearized value fails there. The poles at 30 and −35 eV are rough values of the order of diamond's plasmon energy, not a computed self-energy. A real self-energy also has poles from about one gap away, which can move the root by more than 1 meV. The vibrational data are rough values for diamond, with a single phonon energy.

## Program and output

```python
"""
Result under test: the linearized quasiparticle shift
    x = Z * D0,   Z = 1 / (1 - S)
D0 : self-energy minus exchange-correlation potential at the Kohn-Sham energy, eV
S  : energy slope of the self-energy at the Kohn-Sham energy, dimensionless
x  : quasiparticle energy minus Kohn-Sham energy, eV
Independent road: a state coupled to discrete poles is a symmetric matrix;
its eigenvalues solve the full, nonlinear quasiparticle equation.
All energies are measured from the Kohn-Sham energy.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
KB_EV = physical_constants["Boltzmann constant in eV/K"][0]


def pole_matrix(d0, slope, share_above, above, below):
    """Matrix whose self-energy has value d0 and the given slope at zero.
    share_above is the part of the slope caused by the upper pole."""
    g2_above = -slope * share_above * above**2
    g2_below = -slope * (1.0 - share_above) * below**2
    static = d0 + g2_above / above - g2_below / below
    matrix = np.diag([static, above, -below])
    matrix[0, 1] = matrix[1, 0] = np.sqrt(g2_above)
    matrix[0, 2] = matrix[2, 0] = np.sqrt(g2_below)
    return matrix


def difference(matrix, energy):
    """Self-energy minus exchange-correlation potential at an energy."""
    poles = np.diag(matrix)[1:]
    return matrix[0, 0] + np.sum(matrix[0, 1:]**2 / (energy - poles))


def slope_at(matrix, energy, h=1e-3):
    return (difference(matrix, energy + h)
            - difference(matrix, energy - h)) / (2 * h)


def curvature_at_zero(matrix, h=0.1):
    return (difference(matrix, h) + difference(matrix, -h)
            - 2 * difference(matrix, 0.0)) / h**2


def main_root(matrix):
    """Eigenvalue with the largest weight on the original state."""
    values, vectors = np.linalg.eigh(matrix)
    weights = vectors[0]**2
    k = np.argmax(weights)
    return values[k], weights[k]


# Given data and linearized result
D0, S = 0.75, -0.25
Z = 1.0 / (1.0 - S)
shift = Z * D0

# Iteration of the linear equation, without use of Z
iterates = [0.0]
for _ in range(30):
    iterates.append(D0 + S * iterates[-1])
assert abs(iterates[-1] - shift) < 1e-12
assert abs(shift - 0.60) < 1e-12

# Pole model: value and slope from the matrix resolvent
ABOVE, BELOW = 30.0, 35.0
model = pole_matrix(D0, S, 0.5, ABOVE, BELOW)


def resolvent_difference(energy):
    green = np.linalg.inv(energy * np.eye(3) - model)[0, 0]
    return energy - 1.0 / green


h = 1e-3
res_slope = (resolvent_difference(h) - resolvent_difference(-h)) / (2 * h)
assert abs(resolvent_difference(0.0) - D0) < 1e-10
assert abs(res_slope - S) < 1e-6
assert abs(resolvent_difference(2.0) - difference(model, 2.0)) < 1e-10

# Full root, its weight, and iteration of the nonlinear equation
root, weight = main_root(model)
assert abs(root - shift) < 1e-3
assert abs(weight - 1.0 / (1.0 - slope_at(model, root))) < 1e-6
x = 0.0
for _ in range(40):
    x = difference(model, x)
assert abs(x - root) < 1e-10
all_values, all_vectors = np.linalg.eigh(model)
all_weights = all_vectors[0]**2

# Slope carried by one pole only: largest curvature of either sign
root_up, _ = main_root(pole_matrix(D0, S, 1.0, ABOVE, BELOW))
root_down, _ = main_root(pole_matrix(D0, S, 0.0, ABOVE, BELOW))
scan = [main_root(pole_matrix(D0, S, f, ABOVE, BELOW))[0]
        for f in np.linspace(0, 1, 21)]
assert min(scan) >= root_up - 1e-10 and max(scan) <= root_down + 1e-10

# Curvature correction: checked by size and by order in 1/distance
one_sided = pole_matrix(D0, S, 1.0, ABOVE, BELOW)
curvature = curvature_at_zero(one_sided)
correction = 0.5 * Z * curvature * shift**2
assert abs((root_up - shift) - correction) < 0.05 * abs(correction)
first_error, second_error = [], []
for distance in (60.0, 120.0):
    far = pole_matrix(D0, S, 1.0, distance, BELOW)
    far_root, _ = main_root(far)
    far_correction = 0.5 * Z * curvature_at_zero(far) * shift**2
    first_error.append(abs(far_root - shift))
    second_error.append(abs(far_root - shift - far_correction))
order_first = np.log2(first_error[0] / first_error[1])
order_second = np.log2(second_error[0] / second_error[1])
assert abs(order_first - 1) < 0.1 and abs(order_second - 2) < 0.1

# A pole close to the state: the linearization must fail
NEAR = 1.0
near_values, near_vectors = np.linalg.eigh(
    pole_matrix(D0, S, 1.0, NEAR, BELOW))
near_weights = near_vectors[0]**2
assert min(abs(near_values - shift)) > 0.05
assert abs(near_weights[1] - near_weights[2]) < 1e-10

# Sensitivities against full roots with changed data
D_ERR, S_ERR = 0.1, 0.05
root_d = [main_root(pole_matrix(D0 + q, S, 0.5, ABOVE, BELOW))[0]
          for q in (-D_ERR, D_ERR)]
root_s = [main_root(pole_matrix(D0, S + q, 0.5, ABOVE, BELOW))[0]
          for q in (-S_ERR, S_ERR)]
change_d = Z * D_ERR
change_s = Z**2 * D0 * S_ERR
assert abs((root_d[1] - root_d[0]) / 2 - change_d) < 0.01 * change_d
assert abs((root_s[1] - root_s[0]) / 2 - change_s) < 0.01 * change_s

# Off-diagonal element to one higher state
OFF, OTHER = 0.1, 6.0
larger = np.zeros((4, 4))
larger[:3, :3] = model
larger[3, 3] = OTHER
larger[0, 3] = larger[3, 0] = OFF
off_full = main_root(larger)[0] - root
off_estimate = Z * OFF**2 / (shift - OTHER)
assert abs(off_full - off_estimate) < 0.02 * abs(off_estimate)

# Lattice vibrations: thermal factor from an explicit sum over levels
ZERO_POINT, PHONON, TEMPERATURE = 0.3, 0.15, 300.0
levels = np.arange(200)
boltzmann = np.exp(-levels * PHONON / (KB_EV * TEMPERATURE))
thermal_sum = np.sum((2 * levels + 1) * boltzmann) / np.sum(boltzmann)
thermal = 1.0 / np.tanh(PHONON / (2 * KB_EV * TEMPERATURE))
assert abs(thermal - thermal_sum) < 1e-10

print(f"Input difference D0: {D0:.2f} eV")
print(f"Input self-energy slope S: {S:.2f} (dimensionless)")
print(f"Renormalization factor Z: {Z:.2f} (dimensionless)")
print(f"Linearized quasiparticle shift: {shift:.2f} eV")
print(f"Same shift: {shift / HARTREE_EV:.5f} hartree")
print(f"Substitution check D0 + S*x: {D0 + S * shift:.2f} eV")
for n in range(1, 6):
    print(f"Linear iterate {n}: {iterates[n]:.5f} eV")
print(f"Shift with wrong slope sign: {D0 / (1 + S):.2f} eV")
print(f"Model pole above: {ABOVE:.0f} eV")
print(f"Model pole below: {-BELOW:.0f} eV")
print(f"Coupling to upper pole: {model[0, 1]:.3f} eV")
print(f"Coupling to lower pole: {model[0, 2]:.3f} eV")
print(f"Static part of D: {model[0, 0]:.3f} eV")
print(f"Full root, slope shared equally: {root:.5f} eV")
print(f"Full minus linearized: {1e3 * (root - shift):.2f} meV")
print(f"Weight of full root: {weight:.4f} (dimensionless)")
for k in (0, 2):
    print(f"Satellite at {all_values[k]:.2f} eV, "
          f"weight {all_weights[k]:.4f}")
print(f"Full root, upper pole only: {root_up:.5f} eV")
print(f"Full root, lower pole only: {root_down:.5f} eV")
print(f"Curvature, upper pole only: {curvature:.5f} 1/eV")
print(f"Curvature correction, upper only: {1e3 * correction:.2f} meV")
print(f"Actual error, upper only: {1e3 * (root_up - shift):.2f} meV")
print(f"Error order in 1/distance, linearized: {order_first:.2f}")
print(f"Error order after correction: {order_second:.2f}")
print(f"Near pole position: {NEAR:.1f} eV")
for k in (1, 2):
    print(f"Near-pole root {near_values[k]:.3f} eV, "
          f"weight {near_weights[k]:.3f}")
print(f"Assumed error of D0: {D_ERR:.2f} eV")
print(f"Resulting change of shift: {change_d:.3f} eV")
print(f"Assumed error of slope: {S_ERR:.2f} (dimensionless)")
print(f"Resulting change of shift: {change_s:.3f} eV")
print(f"Off-diagonal element: {OFF:.1f} eV")
print(f"Energy of the other state: {OTHER:.1f} eV")
print(f"Off-diagonal effect, estimate: {1e3 * off_estimate:.2f} meV")
print(f"Off-diagonal effect, full: {1e3 * off_full:.2f} meV")
print(f"Rough zero-point gap reduction: {ZERO_POINT:.1f} eV")
print(f"Rough phonon energy: {PHONON:.2f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal factor: {thermal:.4f} (dimensionless)")
print(f"Rough gap reduction at temperature: {ZERO_POINT * thermal:.1f} eV")
print("finished without a failed check")
```

Running it gives:

```
Input difference D0: 0.75 eV
Input self-energy slope S: -0.25 (dimensionless)
Renormalization factor Z: 0.80 (dimensionless)
Linearized quasiparticle shift: 0.60 eV
Same shift: 0.02205 hartree
Substitution check D0 + S*x: 0.60 eV
Linear iterate 1: 0.75000 eV
Linear iterate 2: 0.56250 eV
Linear iterate 3: 0.60938 eV
Linear iterate 4: 0.59766 eV
Linear iterate 5: 0.60059 eV
Shift with wrong slope sign: 1.00 eV
Model pole above: 30 eV
Model pole below: -35 eV
Coupling to upper pole: 10.607 eV
Coupling to lower pole: 12.374 eV
Static part of D: 0.125 eV
Full root, slope shared equally: 0.59979 eV
Full minus linearized: -0.21 meV
Weight of full root: 0.7994 (dimensionless)
Satellite at -39.08 eV, weight 0.0976
Satellite at 33.60 eV, weight 0.1030
Full root, upper pole only: 0.59757 eV
Full root, lower pole only: 0.60204 eV
Curvature, upper pole only: -0.01667 1/eV
Curvature correction, upper only: -2.40 meV
Actual error, upper only: -2.43 meV
Error order in 1/distance, linearized: 1.00
Error order after correction: 2.00
Near pole position: 1.0 eV
Near-pole root 0.500 eV, weight 0.500
Near-pole root 1.500 eV, weight 0.500
Assumed error of D0: 0.10 eV
Resulting change of shift: 0.080 eV
Assumed error of slope: 0.05 (dimensionless)
Resulting change of shift: 0.024 eV
Off-diagonal element: 0.1 eV
Energy of the other state: 6.0 eV
Off-diagonal effect, estimate: -1.48 meV
Off-diagonal effect, full: -1.48 meV
Rough zero-point gap reduction: 0.3 eV
Rough phonon energy: 0.15 eV
Temperature: 300 K
Thermal factor: 1.0061 (dimensionless)
Rough gap reduction at temperature: 0.3 eV
finished without a failed check
```
